**Resonance Raman intensities of displaced oscillators**

The program evaluates the Raman amplitude A of displaced harmonic modes with frequency ω, dimensionless displacement Δ, S = Δ²/2 and slope parameter σ_j = ωΔ/√2; σ² is the sum of σ_j², and δ is the laser detuning from the vertical energy. It asserts that the time integral of the closed-form overlap agrees with an explicit sum over numerically diagonalized vibrational states, for fundamentals, overtones and a combination line. It also asserts the finite-difference relations, the far-detuned law |A_n| → √(n!) σ_jⁿ/|δ|ⁿ⁺¹ and the resonant overtone limit (π/4)(σ_j/σ)². Further assertions cover an undisplaced control mode, the averaged slope of an exponential potential, and the vanishing antisymmetric-stretch slope of water's excitation energy at the CIS/6-31G level. In the two-mode example, moving from 6000 cm⁻¹ below the vertical energy to resonance raises |A|² by a factor of 147 for the fundamental of mode b and 1080 for its first overtone. The output also shows that the short-time formula gives relative intensities close to the full result at resonance (0.476 against 0.479 for the overtone of b relative to its fundamental) but poorer ones at this finite detuning (0.161 against 0.065).

## Numerical check

```python
"""Resonance Raman of displaced oscillators (one resonant state, Condon).

Result under test: the Raman amplitude
    A_f = <f| (H_e - e0 - laser - i gamma)^(-1) |0>
equals i * integral_0^inf exp(i(laser+e0)t - gamma t) <f|exp(-i H_e t)|0> dt,
where each displaced mode contributes the overlap
    exp(-S g) (sqrt(S) g)^n / sqrt(n!),  g = 1 - exp(-i w t),  S = disp^2/2.
At short times sqrt(S) g -> i sigma_j t, sigma_j = w disp/sqrt(2), so that
the slope of the excited potential controls fundamentals and overtones.
Energies are in cm^-1 with hbar = 1; q = (a + a^dagger)/sqrt(2).
detuning = laser - vertical energy; gamma = amplitude decay rate.
"""
from math import factorial, pi, sqrt
import numpy as np
from scipy.constants import c, physical_constants
from scipy.integrate import quad
from scipy.linalg import solve_banded
from pyscf import gto, scf, tdscf


def position_matrix(size):
    off = np.sqrt(np.arange(1, size) / 2.0)
    return np.diag(off, 1) + np.diag(off, -1)


def mode_eigensystem(w_ground, w_excited, disp, size=60):
    """Excited-state vibrations in the ground-state number basis."""
    q = position_matrix(size + 2)
    q2 = (q @ q)[:size, :size]
    q = q[:size, :size]
    stiffness = w_excited**2 / w_ground
    h = np.diag(w_ground * (np.arange(size) + 0.5)) - 0.5 * w_ground * q2
    h += 0.5 * stiffness * (q2 - 2 * disp * q + disp**2 * np.eye(size))
    return np.linalg.eigh(h)


def sum_over_states(modes, quanta, laser, gamma, minimum):
    """Explicit sum over numerically diagonalized intermediate states."""
    energies, weights = np.array([minimum]), np.array([1.0])
    for (wg, we, disp), n in zip(modes, quanta):
        e, u = mode_eigensystem(wg, we, disp)
        energies = (energies[:, None] + (e - wg / 2)[None, :]).ravel()
        weights = (weights[:, None] * (u[n] * u[0])[None, :]).ravel()
    return np.sum(weights / (energies - laser - 1j * gamma))


GL_X, GL_W = np.polynomial.legendre.leggauss(8)


def time_amplitude(modes, quanta, detuning, gamma, short=False):
    """Half-Fourier transform of the closed-form or short-time overlap."""
    edges = np.linspace(0.0, 30.0 / gamma, 4001)
    half = (edges[1] - edges[0]) / 2
    t = (edges[:-1, None] + half * (1 + GL_X)[None, :]).ravel()
    weight = np.tile(half * GL_W, 4000)
    exponent = (1j * detuning - gamma) * t
    factor = 1j * np.ones_like(t)
    for (w, _, disp), n in zip(modes, quanta):
        s = disp**2 / 2
        if short:
            exponent = exponent - s * (w * t)**2 / 2
            alpha = 1j * sqrt(s) * w * t
        else:
            g = 1 - np.exp(-1j * w * t)
            exponent = exponent - s * g + 1j * s * w * t
            alpha = sqrt(s) * g
        factor = factor * alpha**n / sqrt(factorial(n))
    return np.sum(weight * factor * np.exp(exponent))


# ---------- model parameters ----------
modes = [(400.0, 400.0, 3.0), (1000.0, 1000.0, 1.8)]
minimum, gamma, pre = 30000.0, 300.0, -6000.0
huang = [m[2]**2 / 2 for m in modes]
sigma_j = [m[0] * m[2] / sqrt(2) for m in modes]
sigma = sqrt(sum(x * x for x in sigma_j))
vertical = minimum + sum(s * m[0] for s, m in zip(huang, modes))
lines = {"Rayleigh": (0, 0), "a1": (1, 0), "a2": (2, 0), "a3": (3, 0),
         "b1": (0, 1), "b2": (0, 2), "b3": (0, 3), "a1+b1": (1, 1)}

# ---------- closed-form overlap against the sum over states ----------
full, short = {}, {}
for det in (0.0, pre):
    for name, n in lines.items():
        direct = sum_over_states(modes, n, vertical + det, gamma, minimum)
        timed = time_amplitude(modes, n, det, gamma)
        assert abs(timed - direct) < 1e-7 * abs(direct), (name, det)
        full[name, det] = abs(direct)**2
        short[name, det] = abs(time_amplitude(modes, n, det, gamma, True))**2

# ---------- overtones as finite differences of the Rayleigh amplitude ----------
for det in (0.0, pre):
    for j in (0, 1):
        w, s = modes[j][0], huang[j]
        f = [sum_over_states(modes, (0, 0), vertical + det - k * w, gamma,
                             minimum) for k in range(3)]
        for n, diff in ((1, f[0] - f[1]), (2, f[0] - 2 * f[1] + f[2])):
            quanta = (n, 0) if j == 0 else (0, n)
            direct = sum_over_states(modes, quanta, vertical + det, gamma,
                                     minimum)
            predicted = s**(n / 2) * diff / sqrt(factorial(n))
            assert abs(direct - predicted) < 1e-8 * abs(direct)

# ---------- far-detuned law; the huge detuning is a formal limit ----------
far = -1.0e7
for j in (0, 1):
    for n in (1, 2, 3):
        quanta = (n, 0) if j == 0 else (0, n)
        direct = abs(sum_over_states(modes, quanta, vertical + far, gamma,
                                     minimum))
        law = sqrt(factorial(n)) * sigma_j[j]**n / abs(far)**(n + 1)
        assert abs(direct / law - 1) < 5e-3, (j, n, direct / law)

# ---------- undisplaced control mode with a changed frequency ----------
control = (800.0, 720.0, 0.0)
three = modes + [control]
kappa = (control[1]**2 - control[0]**2) / (2 * sqrt(2) * control[0])


def control_ratios(det):
    amps = [abs(sum_over_states(three, n, vertical + det, gamma, minimum))**2
            for n in ((0, 1, 0), (0, 0, 1), (0, 0, 2))]
    return amps[1] / amps[0], amps[2] / amps[0]


c1_res, c2_res = control_ratios(0.0)
c1_pre, c2_pre = control_ratios(pre)
assert c1_res < 1e-18 and c1_pre < 1e-18
c2_limit = (kappa / sigma_j[1])**2
assert abs(control_ratios(far)[1] / c2_limit - 1) < 5e-3

# ---------- resonance limit, single mode: banded solve, frequency = 1 ----------
s_big, size, gamma_big = 4.0e4, 170000, 2.0
band = np.zeros((3, size), dtype=complex)
hop = -sqrt(s_big) * np.sqrt(np.arange(1, size))
band[0, 1:], band[2, :-1] = hop, hop
band[1] = np.arange(size) - 1j * gamma_big
source = np.zeros(size, dtype=complex)
source[0] = 1.0
packet = solve_banded((1, 1), band, source)
single2 = abs(packet[2] / packet[1])**2
single3 = abs(packet[3] / packet[1])**2
assert abs(single2 / (pi / 4) - 1) < 0.02
assert abs(single3 / (2 / 3) - 1) < 0.02

# ---------- resonance limit, two modes: same slopes, slow vibrations ----------
slow = [(m[0] / 100, m[1] / 100, m[2] * 100) for m in modes]
slow_b1 = abs(time_amplitude(slow, (0, 1), 0.0, 20.0))**2
slow_b2 = abs(time_amplitude(slow, (0, 2), 0.0, 20.0))**2
share_b = (sigma_j[1] / sigma)**2
assert abs(slow_b2 / slow_b1 / (share_b * pi / 4) - 1) < 0.02
slow_a1 = abs(time_amplitude(slow, (1, 0), 0.0, 20.0))**2
slope_rule = (sigma_j[1] / sigma_j[0])**2
assert abs(slow_b1 / slow_a1 / slope_rule - 1) < 0.02

# ---------- general potential: the averaged slope sets the fundamental ----------
height, decay, w_exp, n_exp = 4000.0, 0.3, 400.0, 80
q = position_matrix(n_exp)
x, u = np.linalg.eigh(q)
h_exp = np.diag(w_exp * (np.arange(n_exp) + 0.5)) - 0.5 * w_exp * q @ q
h_exp += (u * (height * np.exp(-decay * x))) @ u.T
unit = np.eye(n_exp)
response = np.linalg.solve(h_exp - (h_exp[0, 0] + far) * unit, unit[0])
slope_from_raman = -response[1] * far**2 * sqrt(2)
mean_slope = quad(lambda y: -height * decay * np.exp(-decay * y - y * y)
                  / sqrt(pi), -10, 10)[0]
assert abs(slope_from_raman / mean_slope - 1) < 1e-3

# ---------- symmetry: slopes of a real excitation energy (water, CIS) ----------
hartree_ev = physical_constants["Hartree energy in eV"][0]
bond, angle, step = 0.96, 104.5, 0.01


def water_excitation(r1, r2):
    th = np.radians(angle)
    mol = gto.M(atom=[["O", (0.0, 0.0, 0.0)], ["H", (r1, 0.0, 0.0)],
                      ["H", (r2 * np.cos(th), r2 * np.sin(th), 0.0)]],
                basis="6-31g", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    td = tdscf.TDA(mf)
    td.nstates = 3
    td.kernel()
    return float(np.min(td.e)) * hartree_ev


water_vertical = water_excitation(bond, bond)
slope_sym = (water_excitation(bond + step, bond + step)
             - water_excitation(bond - step, bond - step)) / (2 * step)
slope_anti = (water_excitation(bond + step, bond - step)
              - water_excitation(bond - step, bond + step)) / (2 * step)
assert abs(slope_anti) < 1e-3 and abs(slope_sym) > 0.1

# ---------- printed numbers ----------
to_fs = 1e15 / (2 * pi * c * 100)
for label, m, s, sj in zip("ab", modes, huang, sigma_j):
    print(f"mode {label}: freq {m[0]:.0f} cm^-1, disp {m[2]:.1f}, S {s:.3f}, "
          f"sigma_j {sj:.1f} cm^-1, period {2*pi*to_fs/m[0]:.1f} fs")
    print(f"mode {label}: slope at q=0 {-m[0]*m[2]:.0f} cm^-1 per unit q")
print(f"excited minimum T {minimum:.0f} cm^-1, gamma {gamma:.0f} cm^-1")
print(f"vertical energy {vertical:.0f} cm^-1")
print(f"total sigma {sigma:.1f} cm^-1, 1/sigma {to_fs/sigma:.2f} fs")
print(f"pre-resonance detuning {pre:.0f} cm^-1, laser {vertical+pre:.0f} cm^-1,"
      f" 1/|detuning| {to_fs/abs(pre):.2f} fs")
print("|A|^2 relative to b1: resonance full, short | pre-res. full, short")
for name in lines:
    r = [d[name, det] / d["b1", det] for det in (0.0, pre)
         for d in (full, short)]
    print(f"  {name:8s} {r[0]:.4f} {r[1]:.4f} | {r[2]:.5f} {r[3]:.5f}")
print(f"|A(b1)| at resonance {sqrt(full['b1', 0.0]):.3e} per cm^-1")
print(f"|A(b1)| pre-resonance {sqrt(full['b1', pre]):.3e} per cm^-1")
print("enhancement |A|^2 resonance / pre-resonance: full, short-time")
for name in lines:
    print(f"  {name:8s} {full[name, 0.0]/full[name, pre]:.1f} "
          f"{short[name, 0.0]/short[name, pre]:.1f}")
print(f"limit laws: (det/sigma)^4 {(pre/sigma)**4:.1f}, "
      f"(pi/8)(det/sigma)^6 {pi/8*(pre/sigma)**6:.1f}")
print(f"b1/a1 intensity: slope rule {slope_rule:.3f}, "
      f"resonance {full['b1', 0.0]/full['a1', 0.0]:.3f}, "
      f"pre-resonance {full['b1', pre]/full['a1', pre]:.3f}")
estimate = slope_rule * ((pre - modes[0][0]) / (pre - modes[1][0]))**2
print(f"b1/a1 pre-resonance finite-difference estimate {estimate:.3f}")
print(f"b2/b1 photon-rate factor (scattered freq.)^3 at resonance "
      f"{((vertical-2*modes[1][0])/(vertical-modes[1][0]))**3:.3f}")
print(f"control mode {control[0]:.0f}->{control[1]:.0f} cm^-1, "
      f"kappa {kappa:.1f} cm^-1")
print(f"control fundamental / b1: resonance {c1_res:.1e}, pre {c1_pre:.1e}")
print(f"control overtone / b1: resonance {c2_res:.5f}, pre {c2_pre:.5f}, "
      f"far limit {c2_limit:.5f}")
print(f"single mode, S {s_big:.0f}, gamma/freq {gamma_big:.0f}: "
      f"I2/I1 {single2:.4f} (pi/4 = {pi/4:.4f}), I3/I1 {single3:.4f}")
print(f"two slow modes (freq/100, disp*100, gamma 20 cm^-1): b2/b1 "
      f"{slow_b2/slow_b1:.4f}, limit {share_b*pi/4:.4f}")
print(f"two slow modes: b1/a1 {slow_b1/slow_a1:.4f}")
print(f"exponential potential: height {height:.0f} cm^-1, decay {decay:.1f}, "
      f"ground freq {w_exp:.0f} cm^-1")
print(f"  slope at q=0 {-height*decay:.1f}, averaged {mean_slope:.1f}, "
      f"from Raman amplitude {slope_from_raman:.1f} cm^-1")
print(f"water: bond {bond:.2f} angstrom, angle {angle:.1f} deg, "
      f"CIS/6-31G excitation {water_vertical:.3f} eV")
print(f"  slope: symmetric {slope_sym:.3f}, antisymmetric "
      f"{abs(slope_anti):.3f} eV/angstrom")
print("tests ok")
```

Printed output:

```
mode a: freq 400 cm^-1, disp 3.0, S 4.500, sigma_j 848.5 cm^-1, period 83.4 fs
mode a: slope at q=0 -1200 cm^-1 per unit q
mode b: freq 1000 cm^-1, disp 1.8, S 1.620, sigma_j 1272.8 cm^-1, period 33.4 fs
mode b: slope at q=0 -1800 cm^-1 per unit q
excited minimum T 30000 cm^-1, gamma 300 cm^-1
vertical energy 33420 cm^-1
total sigma 1529.7 cm^-1, 1/sigma 3.47 fs
pre-resonance detuning -6000 cm^-1, laser 27420 cm^-1, 1/|detuning| 0.88 fs
|A|^2 relative to b1: resonance full, short | pre-res. full, short
  Rayleigh 2.6061 2.7056 | 24.60992 15.42148
  a1       0.4426 0.4444 | 0.54872 0.44444
  a2       0.0975 0.0940 | 0.02367 0.03186
  a3       0.0220 0.0220 | 0.00146 0.00395
  b1       1.0000 1.0000 | 1.00000 1.00000
  b2       0.4789 0.4759 | 0.06503 0.16129
  b3       0.2544 0.2503 | 0.00513 0.04496
  a1+b1    0.4406 0.4230 | 0.07787 0.14337
|A(b1)| at resonance 4.340e-04 per cm^-1
|A(b1)| pre-resonance 3.583e-05 per cm^-1
enhancement |A|^2 resonance / pre-resonance: full, short-time
  Rayleigh 15.5 15.3
  a1       118.3 87.2
  a2       604.6 257.3
  a3       2204.7 485.4
  b1       146.7 87.2
  b2       1080.4 257.3
  b3       7273.1 485.4
  a1+b1    830.1 257.3
limit laws: (det/sigma)^4 236.7, (pi/8)(det/sigma)^6 1429.9
b1/a1 intensity: slope rule 2.250, resonance 2.259, pre-resonance 1.822
b1/a1 pre-resonance finite-difference estimate 1.881
b2/b1 photon-rate factor (scattered freq.)^3 at resonance 0.910
control mode 800->720 cm^-1, kappa -53.7 cm^-1
control fundamental / b1: resonance 2.6e-39, pre 1.2e-40
control overtone / b1: resonance 0.00170, pre 0.00154, far limit 0.00178
single mode, S 40000, gamma/freq 2: I2/I1 0.7801 (pi/4 = 0.7854), I3/I1 0.6584
two slow modes (freq/100, disp*100, gamma 20 cm^-1): b2/b1 0.5389, limit 0.5437
two slow modes: b1/a1 2.2500
exponential potential: height 4000 cm^-1, decay 0.3, ground freq 400 cm^-1
  slope at q=0 -1200.0, averaged -1227.3, from Raman amplitude -1227.3 cm^-1
water: bond 0.96 angstrom, angle 104.5 deg, CIS/6-31G excitation 9.395 eV
  slope: symmetric -11.640, antisymmetric 0.000 eV/angstrom
tests ok
```
